# Raising a Schottky barrier with a depleted boron layer: predict the response

A nickel contact covers n-type silicon whose surface has received a shallow boron implant. The implanted layer is thin enough to be depleted throughout. You will first build the law for its barrier height, then change one condition at a time. At each **Predict**, stop and commit to a sign and a rough size before reading on.

## Conventions and premises

The metal surface is at $x=0$ and the silicon fills $x>0$.

- For $0<x<a$ the net density of ionised acceptors is $N_1$, so the charge density is $-qN_1$.
- For $a<x<W$ the density of ionised donors is $N_2$, so the charge density is $+qN_2$.
- Beyond $W$ the silicon is neutral and the field is zero.

Both dopings are uniform, and mobile charge between $0$ and $W$ is left out. The permittivity is $\varepsilon=\varepsilon_r\varepsilon_0$. A field $E$ is positive when it points into the silicon. The bias $V$ is positive when the metal is positive, which is forward bias.

Barrier heights are written as potentials: a height $\phi$ means an energy $q\phi$ above the Fermi level of the metal. The conduction-band edge at the metal surface is held at $\phi_0$, whatever the doping and the bias. Electrons cross by thermionic emission over the highest point of the band edge. Tunnelling and the image force are left out.

## Building the law

**Predict.** The acceptor charge is negative. On which sides does it find the positive charge that balances it?

On both, as long as $N_2(W-a)<N_1a$. The donors supply $qN_2(W-a)$ per area, and the metal surface supplies the rest. Gauss's law gives the field inside the implanted layer:

$$E(x)=\frac{q}{\varepsilon}\left[N_1(a-x)-N_2(W-a)\right],\qquad 0<x<a.$$

The band edge has the slope $dE_c/dx=qE$. It rises while $E>0$ and turns over where $E=0$, at

$$d=a-(W-a)\frac{N_2}{N_1}.$$

If $d>0$, the band edge climbs from the metal surface to $x=d$. Integrating the field over this stretch gives the barrier raising

$$\Delta=\int_0^d E\,dx=\frac{qN_1d^2}{2\varepsilon},\qquad \phi_b=\phi_0+\Delta.$$

It helps to name the share of the acceptor charge that the donors balance:

$$\eta=\frac{N_2(W-a)}{N_1a},\qquad d=a(1-\eta),\qquad \Delta=\frac{qN_1a^2}{2\varepsilon}(1-\eta)^2.$$

When $\eta$ tends to zero, $\Delta$ tends to the ceiling $qN_1a^2/2\varepsilon$. As long as $d>0$, every change in $\Delta$ comes down to two questions: what happens to the ceiling, and what happens to $\eta$?

### The depletion edge

The drop of the band edge from the metal surface to the neutral silicon, divided by $q$, is $V_0-V$. Integrating the field over the whole depleted region gives

$$V_0-V=\frac{q}{2\varepsilon}\left[N_2W^2-(N_1+N_2)a^2\right],$$

and therefore

$$W=\sqrt{\frac{2\varepsilon(V_0-V)}{qN_2}+\left(1+\frac{N_1}{N_2}\right)a^2}.$$

With Boltzmann statistics in the neutral silicon and an effective density of states $N_c$ of the conduction band,

$$V_0=\phi_0-\frac{k_BT}{q}\ln\frac{N_c}{N_2}.$$

Because $N_2(W-a)=N_2(W^2-a^2)/(W+a)$, the donor charge can also be written as

$$N_2(W-a)=\frac{2\varepsilon(V_0-V)/q+N_1a^2}{W+a}.$$

This form will settle two of the signs below.

### The bias slope

**Predict.** Does forward bias raise or lower $\phi_b$?

Forward bias pulls $W$ inwards. Fewer donors are exposed, $\eta$ falls, and the barrier rises. The drop equation gives $dW/dV=-\varepsilon/(qN_2W)$, so $dd/dV=\varepsilon/(qN_1W)$ and

$$\frac{d\phi_b}{dV}=\frac{qN_1d}{\varepsilon}\,\frac{dd}{dV}=\frac{d}{W}.$$

The thermionic current density is $J=A^*T^2e^{-q\phi_b/k_BT}\left(e^{qV/k_BT}-1\right)$, with $A^*$ the Richardson constant. Define the ideality factor $n$ by the slope of $\ln[J/(1-e^{-qV/k_BT})]$ against $V$, set equal to $q/(nk_BT)$. That logarithm contains $q(V-\phi_b)/k_BT$, hence

$$\frac1n=1-\frac dW.$$

## The reference contact

Take $a=$ 10 nm, $N_1=$ 2 × 10¹⁸ cm⁻³, $N_2=$ 10¹⁶ cm⁻³, $T=$ 300 K and $V=0$. The compiled static dielectric constant of silicon is 11.7 at 300 K (Ioffe Institute). The surface barrier $\phi_0=$ 0.6 V and $N_c=$ 3 × 10¹⁹ cm⁻³ are assumed parameters, so the heights that follow belong to this model contact.

The chain of formulas gives:

- $V_0=$ 0.393 V and $W=$ 266 nm;
- $\eta=$ 0.128 and $d=$ 8.72 nm;
- a ceiling of 0.155 V and an actual raising $\Delta=$ 0.118 V;
- $\phi_b=$ 0.718 V and $n=$ 1.034.

Each change below starts from this contact and alters only what is named.

## Change 1: apply a reverse bias of 5 V

**Predict.** Does the barrier rise or fall? Is the slope $d/W$ at zero bias enough to find the size?

**Reason.** Reverse bias pushes $W$ outwards and exposes more donors. The ceiling stays, $\eta$ grows, and the barrier falls. The slope at zero bias would give a fall of 0.164 V. But $d$ shrinks and $W$ grows along the way, so the slope itself becomes smaller. The estimate is too large.

**Calculate.** The depletion edge moves to 847 nm and the maximum to 5.81 nm. The raising becomes 0.0523 V, a fall of 0.0653 V. The factor $e^{-q\phi_b/k_BT}$ in the current grows by a factor of 12.5.

If your sign was wrong, look again at which charge moves: the acceptor charge is fixed, and the donors take over part of the balancing from the metal.

## Change 2: lower the surface barrier by 0.1 V

Keep $V=0$ and replace $\phi_0$ by a value 0.1 V smaller.

**Predict.** Does $\phi_b$ fall by the same amount, by more, or by less?

**Reason.** The surface barrier enters in two places. It shifts the starting height, and it also sets $V_0$. Since $W$ depends on the difference $V_0-V$ alone, lowering $V_0$ acts on $\Delta$ just as forward bias does: it increases $\Delta$. The two effects oppose each other, and

$$\frac{d\phi_b}{d\phi_0}=1-\frac dW=\frac1n.$$

The barrier should fall by a little less than the surface value does, about 0.0967 V.

**Calculate.** The full formulas give $\Delta=$ 0.121 V and a fall of $\phi_b$ by 0.0965 V. The ideality factor thus has a second meaning: $1/n$ is the fraction of a small change in surface barrier that reaches the top of the barrier.

## Change 3: double the acceptor density

Keep the thickness and replace $N_1$ by $2N_1$.

**Predict.** The ceiling doubles. Does $\Delta$ double, or does it grow by more or less than that?

**Reason.** Divide the second form of the donor charge by $N_1a$:

$$\eta=\frac{2\varepsilon(V_0-V)/(qN_1a)+a}{W+a}.$$

A larger $N_1$ reduces the numerator. It also increases $W$, and with it the denominator. So $\eta$ falls while the ceiling doubles, and $\Delta$ must more than double.

**Calculate.** The share $\eta$ falls from 0.128 to 0.0729. The raising becomes 0.266 V, which is 2.26 times the reference value. The factor $e^{-q\phi_b/k_BT}$ is multiplied by 0.00322.

## Change 4: spread the same dose over twice the depth

Replace $a$ by $2a$ and $N_1$ by $N_1/2$. The dose $S=N_1a$ is unchanged.

**Predict.** With no acceptor added, can the barrier change much?

**Reason.** Written with the dose, the ceiling is $qSa/2\varepsilon$. The same charge sits farther from the metal on average, so the ceiling doubles. Now look at $\eta=N_2(W-a)/S$. At fixed dose,

$$\frac{dW}{da}=\frac{2a+S/N_2}{2W}.$$

Here $S/N_2=$ 2000 nm, which exceeds $2W$ throughout the change. So $W$ grows faster than $a$, more donors are exposed, and $\eta$ rises. The raising grows, but it does not quite double.

**Calculate.** The raising becomes 0.228 V, or 1.94 times the reference value. The depth of the implant is a control in its own right: the dose alone does not fix the barrier.

## Change 5: quadruple the donor density

Replace $N_2$ by $4N_2$ and leave the implanted layer as it is.

**Predict.** $W$ becomes smaller. Does that mean fewer donor charges, and so a higher barrier?

**Reason.** The depleted region is narrower but more densely charged. In the second form of the donor charge, a smaller $W$ means a smaller denominator, so the charge increases. The neutral silicon also has its Fermi level closer to the band edge, which makes $V_0$ larger and increases the charge further. Therefore $\eta$ rises and the barrier falls.

For the size, treat $a$ as small against $W$ and the numerator as constant. Then $W$ varies as $N_2^{-1/2}$ and the donor charge as $N_2^{1/2}$. Four times the donors should give about twice the share $\eta$.

**Calculate.** The share goes from 0.128 to 0.255, in line with the estimate. The raising drops to 0.0857 V. The ideality factor goes from 1.034 to 1.057, since $W$ shrinks by a larger factor than $d$.

**Predict once more.** By what factor must $N_1$ now be increased to restore the reference barrier?

**Reason.** The raising must grow by a factor of 1.37. Change 3 showed that $\Delta$ grows faster than $N_1$, so a smaller factor is enough.

**Calculate.** Solving $qN_1d^2/2\varepsilon=\Delta$ for $N_1$, with $d$ itself a function of $N_1$, gives 2.46 × 10¹⁸ cm⁻³. This is 1.23 times the original density.

## Change 6: cut the acceptor density to a tenth

**Predict.** Does one tenth of the acceptors give one tenth of the raising?

**Reason.** First ask whether a maximum inside the silicon still exists. The condition $d>0$ means $W<a(1+N_1/N_2)$. Squaring it and inserting $W$ gives

$$\frac{qa^2N_1(N_1+N_2)}{2\varepsilon N_2}>V_0-V.$$

At zero bias, equality is reached at

$$N_1^{\min}=-\frac{N_2}{2}+\sqrt{\frac{N_2^2}{4}+\frac{2\varepsilon V_0N_2}{qa^2}},$$

which is 2.20 × 10¹⁷ cm⁻³ here. The reduced density, 2.00 × 10¹⁷ cm⁻³, lies below it.

**Calculate.** The formula for the position returns $d=$ −1.00 nm, a point outside the silicon. The field is then negative throughout the layer, and the band edge falls from the metal surface onwards. Its highest point is the surface itself, so $\phi_b=\phi_0$ and the raising is zero. Squaring the negative $d$ would hide this, so check its sign before you compute $\Delta$.

## Compare your predictions

| Contact | $W$ (nm) | $d$ (nm) | $\Delta$ (V) | $\phi_b$ (V) |
|---|---|---|---|---|
| Reference | 266 | 8.72 | 0.118 | 0.718 |
| 1: reverse bias | 847 | 5.81 | 0.0523 | 0.652 |
| 2: lower $\phi_0$ | 241 | 8.85 | 0.121 | 0.621 |
| 3: $2N_1$ | 302 | 9.27 | 0.266 | 0.866 |
| 4: $2a$, $N_1/2$ | 302 | 17.2 | 0.228 | 0.828 |
| 5: $4N_2$ | 138 | 7.45 | 0.0857 | 0.686 |
| 6: $N_1/10$ | 230 | no maximum inside | 0 | 0.6 |

**Predict.** Which contact in the table comes closest to violating the premise that the layer holds no holes?

The valence-band edge follows the conduction-band edge, so holes gather first where the barrier is highest. That is the contact of change 3. In equilibrium and with Boltzmann statistics, the hole density at the maximum is

$$p=N_v\,e^{-(E_g-q\phi_b)/k_BT}.$$

With the compiled gap of 1.12 eV at 300 K (Wing 2021) and an assumed effective density of states $N_v=$ 2 × 10¹⁹ cm⁻³ of the valence band, this is 1.08 × 10¹⁵ cm⁻³. It is less than one percent of even the smallest acceptor density used here. The zero-bias contacts therefore satisfy the premise of a layer depleted of holes; for the reverse-biased contact, depletion remains an assumption.